\section*{Kittel's square-root law for ferroelectric stripe domains and its limits, part 2}

A ferroelectric film fills $|z|<d/2$. Its frozen spontaneous polarization $P_s(x)=\pm P$ points along the normal $z$ and alternates along $x$ in flat stripes of equal width $w$; nothing depends on $y$. We ask which $w$ has the lowest energy, and when the square-root law for it fails. SI units are used unless stated otherwise.

A wall costs $\sigma$ per unit wall area. The film has relative permittivities $\varepsilon_x,\varepsilon_z$, with $\chi_z=\varepsilon_z-1$, $g=\sqrt{\varepsilon_x\varepsilon_z}$ and $c=\sqrt{\varepsilon_x/\varepsilon_z}$. The dielectric spacers on either side have permittivity $\varepsilon_s$ and thickness $t$, and end at ideal metals held at zero potential. With $k_n=n\pi/w$, the energy per film area is $F=\sigma d/w+F_{\rm el}$, where the stray energy is
\begin{equation}
F_{\rm el}(w)=\frac{8P^2w}{\pi^3\varepsilon_0}
\sum_{n\,\rm odd}\frac{n^{-3}}{\varepsilon_s\coth(n\pi t/w)+g\coth(n\pi cd/2w)} .
\label{eq:Fel}
\end{equation}
For $w\ll cd$ and $w\ll t$ this becomes
\begin{equation}
F_{\rm el}=Aw,\qquad
A=\frac{7\zeta(3)}{\pi^3}\,\frac{P^2}{\varepsilon_0(\varepsilon_s+g)} ,
\label{eq:A}
\end{equation}
with $\zeta(3)\simeq1.202$, and the law is $w_K=\sqrt{\sigma d/A}$. In the same limit, the normal fields just outside and inside the upper face are
\begin{equation}
E_z^{\rm out}=\frac{P_s(x)}{\varepsilon_0(\varepsilon_s+g)},\qquad
E_z^{\rm in}=-\frac{c\,P_s(x)}{\varepsilon_0(\varepsilon_s+g)} ,
\label{eq:fields}
\end{equation}
and the surface potential at mid-stripe is
\begin{equation}
\phi_0=\frac{4Pw}{\pi^2\varepsilon_0(\varepsilon_s+g)}
\left(1-\frac1{3^2}+\frac1{5^2}-\cdots\right)
=\frac{4G\,Pw}{\pi^2\varepsilon_0(\varepsilon_s+g)},
\label{eq:phi0}
\end{equation}
with $G\simeq0.916$.

The example, a rough model of PbTiO$_3$ between SrTiO$_3$ layers, has $d=20$ nm, $P=70\ \mu\mathrm{C/cm^2}$, $\sigma=130\ \mathrm{mJ/m^2}$, $\varepsilon_x=120$, $\varepsilon_z=40$ and $\varepsilon_s=300$. Hence $g=69.3$, $c=1.73$ and, with thick spacers, $w_K=8.0$ nm. In the computed values, ``grid'' means a finite-difference solution of the field equation.

\subsection{The formal limit of very wide stripes}

If the stripes become much wider than the film, while the spacers remain much thicker than the stripe width, the square root gives way to an exponential. Let $h=\pi cd/(2w)$, take both $h$ and $\varepsilon_sh/g$ to be small, and set
\begin{equation}
q(x)=\frac{\tanh x}{g+\varepsilon_s\tanh x}
=\frac xg-\frac{\varepsilon_sx^2}{g^2}+O(x^3),
\end{equation}
so that $F_{\rm el}=(8P^2w/\pi^3\varepsilon_0)\sum n^{-3}q(nh)$ over odd $n$. The linear term, with $\sum_{\rm odd}n^{-2}=\pi^2/8$ and $c/g=1/\varepsilon_z$, gives
\begin{equation}
\frac{8P^2w}{\pi^3\varepsilon_0}\cdot\frac hg\cdot\frac{\pi^2}8
=\frac{P^2d}{2\varepsilon_0\varepsilon_z},
\end{equation}
the energy of a uniformly polarized film without screening. The rest is
\begin{equation}
\sum_{\rm odd}\frac1{n^3}\left[\frac{nh}g-q(nh)\right]
=h^2\,\Big[h\sum_{\rm odd}r(nh)\Big],\qquad
r(x)=\frac{x/g-q(x)}{x^3}.
\end{equation}
For small $x$, $r(x)=\varepsilon_s/(g^2x)$ plus a bounded part; for large $x$ it falls as $x^{-2}$. The bounded part and the tail turn into integrals that do not depend on $h$. The singular part, summed up to $n\simeq1/h$, gives $(\varepsilon_s/g^2)\sum1/n=(\varepsilon_s/2g^2)[\ln(1/h)+\text{const}]$. With $h^2=\pi^2c^2d^2/4w^2$,
\begin{equation}
F_{\rm el}\simeq\frac{P^2d}{2\varepsilon_0\varepsilon_z}
-\frac{Cd^2}w\left[\ln\frac wd+K\right],\qquad
C=\frac{\varepsilon_sP^2}{\pi\varepsilon_0\varepsilon_z^2},
\end{equation}
where $K$ depends on the permittivities alone. Adding $\sigma d/w$ and setting the derivative to zero gives
\begin{equation}
-\sigma d+Cd^2\left[\ln\frac wd+K\right]-Cd^2=0
\;\Longrightarrow\;
\ln\frac wd=\frac{\sigma}{Cd}+1-K .
\label{eq:exp}
\end{equation}
Where this formula holds and $d<\sigma/C$, the width grows as the film gets thinner. The length $\sigma/C$ does not mark where the growth begins: $K$ increases as $g/\varepsilon_s$, and at $d=\sigma/C$ the conditions on $h$ are in general not met. With the film of the example, the full series has its smallest width at $d\simeq0.3$ nm and $w\simeq2d$ for $\varepsilon_s$ between 1 and 20, while $\sigma/C$ runs from 12 to 0.6 nm. The slope was tested in units with $\sigma=P^2/\varepsilon_0=1$ and $(\varepsilon_x,\varepsilon_z,\varepsilon_s)=(3,1.5,2)$. Numerical minima at $d=0.70$ and 0.55 gave a slope of $\ln(w/d)$ against $1/d$ that agreed with $\sigma/C$ to about one part in $10^5$.

For the example, $\sigma/C=0.039$ nm and the full series has its smallest width at $d\simeq0.06$ nm, where $w\simeq14d$. Both lengths are far below an atomic spacing, so the regime has no physical range there. Frozen polarization also fails in this limit. Let the material energy be a quartic well in $p=P_z/P$, where $P_z$ is the full polarization:
\begin{equation}
u=U(p^4-2p^2),\qquad U=\frac{P^2}{8\varepsilon_0\chi_z}.
\label{eq:well}
\end{equation}
This $U$ gives the curvature $8U/P^2=1/(\varepsilon_0\chi_z)$ at $p=1$. A uniform film without screening adds the field energy $P^2p^2/(2\varepsilon_0)$. The total coefficient of $p^2$ is $(P^2/2\varepsilon_0)[1-1/(2\chi_z)]$, which is positive for $\chi_z=39$. Such a film lowers its energy by losing its polarization.

\subsection{Nearby electrodes: when stripes disappear}

Metals supply charge that screens a uniform polarization, at no cost in walls. Define
\begin{equation}
f(k)=\frac1{k\left[\varepsilon_s\coth kt+g\coth(ckd/2)\right]},\qquad
f(0)=\frac1{\varepsilon_s/t+2\varepsilon_z/d}.
\end{equation}
The series (\ref{eq:Fel}) becomes $F_{\rm el}=(8P^2/\pi^2\varepsilon_0)\sum_{\rm odd}n^{-2}f(k_n)$. For $w\to\infty$ it tends to $F_u=P^2f(0)/\varepsilon_0$, the energy of the uniform state with the same $P$. The difference between the striped and uniform states is
\begin{equation}
F-F_u=\frac{\sigma d}w-\frac{8P^2}{w^2\varepsilon_0}
\sum_{n\,\rm odd}\frac{f(0)-f(k_n)}{k_n^2},
\label{eq:diff}
\end{equation}
where $n^{-2}=\pi^2/(w^2k_n^2)$ was used.

To find its sign, expand $f$ in partial fractions. From $k\coth kt=t^{-1}+(2/t)\sum_mk^2/(k^2+m^2\pi^2/t^2)$ and the like for the film, $1/f$ is a function of $s=k^2$ of the form $\alpha+\sum_m\beta_ms/(s+p_m)$ with positive constants. The imaginary part of each fraction has the sign of $\mathrm{Im}\,s$, so $1/f$ has no complex zeros, and it is positive for $s\ge0$. Its zeros therefore lie at negative $s=-q_j^2$. Its slope $\sum\beta_mp_m/(s+p_m)^2$ is positive, so each zero is simple and gives $f$ a positive residue. As $f$ vanishes at large $|s|$ away from its poles,
\begin{equation}
f=\sum_j\frac{a_j}{k^2+q_j^2},\qquad
\frac{f(0)-f(k)}{k^2}=\sum_j\frac{a_j}{q_j^2(k^2+q_j^2)},\qquad a_j>0 .
\end{equation}
The known sum $\sum_{\rm odd}1/(k_n^2+q^2)=(w/4q)\tanh(qw/2)$ turns (\ref{eq:diff}) into
\begin{equation}
F-F_u=\frac1w\Big[\sigma d-\frac{2P^2}{\varepsilon_0}
\sum_j\frac{a_j}{q_j^3}\tanh\frac{q_jw}2\Big].
\end{equation}
Replacing each $\tanh$ by one defines the field energy gained by an isolated wall, per unit length along $y$:
\begin{equation}
X=\frac{2P^2}{\varepsilon_0}\sum_j\frac{a_j}{q_j^3}
=\frac{4P^2}{\pi\varepsilon_0}\int_0^\infty\frac{f(0)-f(k)}{k^2}\,dk ,
\end{equation}
since $\int_0^\infty dk/(k^2+q^2)=\pi/(2q)$. If $\sigma d\ge X$, the bracket is positive for every finite $w$ and the uniform state wins. If $\sigma d<X$, it is negative for wide stripes, and a finite width has the lowest energy. Stripes are favoured precisely when an isolated wall pays for itself.

For the example, $\sigma d=X$ at $t=3.2$ nm. In a scan over widths from 1 to 300 nm, no striped state beat the uniform one with $t$ reduced by 3 percent, and some did with $t$ raised by 3 percent. Above the threshold, with $d=20$ nm fixed, the width is 15.1 nm at $t=3.49$ nm, 9.2 nm at 4.76 nm and 8.03 nm at 9.53 nm. The law's 8.0 nm thus needs spacers somewhat thicker than a stripe width, or else a correction.

Real metals screen imperfectly. An effective screening length of 0.02 nm, a rough value, acts on a uniform polarization like a spacer of $300\times0.02=6$ nm. The 3.2 nm therefore belongs to ideal metals. The equivalence holds for a uniform field only. If the electrode touches the film and acts as a local capacitance $\varepsilon_0/\lambda$, stripes survive for $\lambda>0.015$ nm, which corresponds to 4.6 nm and not to 3.2 nm, and at $\lambda=0.02$ nm the width is 11.9 nm, against 8.4 nm for a 6 nm spacer. The result for a real electrode would need its response at the stripe wavelength.

\subsection{Thick films: carriers}

By (\ref{eq:phi0}) the surface potential at mid-stripe is 0.64 V in the example, and it has the opposite sign on the next stripe. The swing is 1.27 V. It grows as $w_K\propto\sqrt d$ and reaches a band gap of roughly 3.2 eV at
\begin{equation}
d=20\ \mathrm{nm}\times\left(\frac{3.2}{1.27}\right)^2\simeq130\ \mathrm{nm}.
\end{equation}
Beyond this, moving an electron from the valence band under a negative stripe to the conduction band under a positive one lowers the energy, if confinement and band offsets are neglected. The carrier-free state assumed by the law is then no longer the lowest. The figure of 130 nm assumes a linear spacer; with the field-dependent permittivity described in the next subsection, the swing at 20 nm is about 2 V and the gap is reached near 50 nm. Whether carriers appear in practice depends on how fast they are generated, and defects or adsorbed charge may screen thinner films.

\subsection{Strong surface fields}

Equation (\ref{eq:fields}) gives normal fields at the surface of 2.1 MV/cm in the spacer and 3.7 MV/cm in the film. Close to a wall the in-plane field adds to these. The linear model then predicts a fractional loss of polarization at the surface of
\begin{equation}
\frac{\varepsilon_0\chi_z|E_z^{\rm in}|}P=\frac{\chi_zc}{\varepsilon_s+g}
=\frac{39\times1.73}{369.3}=0.18 .
\end{equation}
In the well (\ref{eq:well}) the field is $E=P^{-1}du/dp=P(p^3-p)/(2\varepsilon_0\chi_z)$. The largest opposing field the polarized state can bear occurs at $p=1/\sqrt3$, where $\varepsilon_0\chi_z|E|/P=1/(3\sqrt3)=0.19$. Held at this field, the surface layer, about $w/(\pi c)=1.5$ nm deep, would thus be near its limit of stability. The field already includes the linear loss, through $\varepsilon_z$. A loss beyond linear response would weaken the field further, which this estimate leaves out.

The spacer is nonlinear as well, and for SrTiO$_3$ the effect is large. With a rough quartic Landau coefficient of $2\times10^9\ \mathrm{J\,m^5/C^4}$, the ratio $D/\varepsilon_0E$ is already down to about 130 at 2.1 MV/cm. A spacer with this response beside a linear film acts on $A$ like $\varepsilon_s\simeq130$; the width is then about 6 nm, and the normal fields at mid-stripe are about 7 MV/cm in the spacer and 8 MV/cm in the film. As a simpler measure, if $\varepsilon_s$ were 100 in place of 300, with all else fixed, the width would fall from 8.0 to 5.4 nm and the loss fraction would rise to 0.40, twice the limit. The polarization near the surface might then reverse or rotate, which this model cannot describe.

The exponent is sturdier than the prefactor. Suppose the response is nonlinear but local, and both faces and metals are far away from each other. Stretching a solution, $\phi(x,z)\to\lambda\phi(x/\lambda,z/\lambda)$ about a face, leaves the fields at corresponding points unchanged. The energy per unit length along $y$ grows as $\lambda^2$ and the period as $\lambda$, so the stray energy per area is still proportional to $w$. The square root survives with a different $A$, unless new walls or field gradients add energies of their own. New walls do appear in thick films. A thin wedge of reversed polarization at the surface of each stripe, with the same $\sigma$ on its inclined walls, lowers the energy of the flat stripes once $d$ exceeds roughly 0.7 $\mu$m for the example, or 0.2 $\mu$m with $\varepsilon_s=100$. Such branching makes the width grow faster than $\sqrt d$.

\subsection{The model beside a real stack}

The parameters are rough room-temperature values for PbTiO$_3$ and SrTiO$_3$, a pair in which stripe domains of nanometre width are known. The value $\varepsilon_s=300$ is far above that of common silicon gate dielectrics, roughly 4 for SiO$_2$ and 20 for HfO$_2$. The assumption most clearly strained is linear response: the fields found here lower the permittivity of SrTiO$_3$ to less than half its small-signal value, which moves the width from 8.0 to about 6 nm, so the figures of the linear example describe the model and not the real pair. A few MV/cm is also the rough size of breakdown fields in thin oxides. In a transistor, one side of the stack is a semiconductor whose carriers screen imperfectly, so neither the thick-spacer law nor the ideal-metal threshold can be applied to it unchanged.

Two other neglected effects are smaller here. The wall thickness is about 6 percent of the stripe width. One extra unit-cell face of wall costs 0.13 eV, against a thermal energy of 0.026 eV at 300 K, so this estimate does not suggest strongly roughened walls. The value of $\sigma$ should still be the wall free energy at the temperature of use. The remaining figures are in the numerical output.

\section*{Computed values}
\begin{verbatim}
grid/series stray energy, near metal: 0.99983
grid/closed stray energy, thick film: 0.99934
grid/closed mid-stripe potential: 0.99981
grid/closed outer field: 1.00008
grid/closed inner field: 0.99991
thin-limit slope, minimized/derived: 1.00001
coefficient 7 zeta(3)/pi^3: 0.27138
film thickness d: 20.0 nm
polarization P: 70.0 uC/cm2
wall energy sigma: 130.0 mJ/m2
eps_x, eps_z, eps_s: 120, 40, 300
g: 69.282; c: 1.7321
stray coefficient A: 4.0669e+07 J/m3
length w^2/d: 3.197 nm
stripe width, square-root law: 7.996 nm
stripe width, full minimization: 7.996 nm
stripe period 2w: 15.991 nm
wall energy per film area: 325.17 mJ/m2
stray energy per film area: 325.18 mJ/m2
exponent between 20 and 200 nm: 0.50000
d = 1 nm: law 1.788 nm, full 1.864 nm
d = 2 nm: law 2.528 nm, full 2.564 nm
d = 5 nm: law 3.998 nm, full 4.004 nm
d = 20 nm: law 7.996 nm, full 7.996 nm
d = 100 nm: law 17.879 nm, full 17.879 nm
thickness where law is 5 percent low: 0.890 nm
thin-limit length sigma/C: 0.0394 nm
critical spacer at d = 20 nm: 3.176 nm
spacer 3.49 nm: stripe width 15.059 nm
spacer 4.76 nm: stripe width 9.188 nm
spacer 9.53 nm: stripe width 8.026 nm
normal field in spacer at surface: 2.141 MV/cm
normal field in film at surface: -3.708 MV/cm
mid-stripe surface potential: 0.635 V
potential swing between stripes: 1.271 V
band gap, rough input: 3.2 eV
thickness where swing reaches gap: 126.8 nm
linear loss of P at surface, fraction: 0.1829
quartic-well limit of that fraction: 0.1925
decay depth of field in film: 1.469 nm
width if eps_s falls to 100: 5.414 nm
loss fraction if eps_s falls to 100: 0.3990
uniform unscreened energy/well depth: 3.900
metal screening length, rough input: 0.020 nm
its equivalent spacer: 6.00 nm
wall thickness, rough input: 0.50 nm
wall thickness/stripe width: 0.0625
cell edge, rough input: 0.40 nm
wall energy per cell face: 0.1298 eV
thermal energy at 300 K: 0.0259 eV
\end{verbatim}
